# Choosing intermediate states in compressed-state multistate pair-density functional theory: a numerical check

```python
"""
Compressed-state multistate pair-density functional theory (CMS-PDFT).

Result under test: for two real orthonormal states rotated by theta,
    I' = cos(theta) I + sin(theta) J,   J' = -sin(theta) I + cos(theta) J,
the summed classical Coulomb energy is
    Q(theta) = Q0 + A cos(4 theta) + B sin(4 theta),
    A = [(Delta|Delta) - (T|T)]/2,   B = (Delta|T),
with Delta = (D_II - D_JJ)/2, T the symmetrised transition density matrix and
(X|Y) the Coulomb inner product. The maximum is at theta = atan2(B, A)/4.
Sweeps of such rotations give the intermediate states for more than two states.

Model: two electrons, fixed point charges Z_A and Z_B at distance R (bohr).
A singlet is a symmetric matrix C: psi(r1,r2) = sum C_pq phi_p(r1) phi_q(r2),
so that D = 2 C C and the on-top pair density is Pi(r) = psi(r,r)^2.
All energies are in hartree unless a label says otherwise.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import minimize
from pyscf import gto, ao2mo, fci
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z_A, Z_B = 1.0, 1.6
S_EXPONENTS = [0.05 * 3.0**k for k in range(7)]
P_EXPONENTS = [0.1 * 3.0**k for k in range(3)]
BASIS = ([[0, [a, 1.0]] for a in S_EXPONENTS]
         + [[1, [a, 1.0]] for a in P_EXPONENTS])


def singlet_ci(h, g, pairs):
    """Dense two-electron singlet CI; returns energies, matrices C."""
    n = len(h)
    one = np.eye(n)
    ham = (np.einsum("pr,qs->pqrs", h, one) + np.einsum("pr,qs->pqrs", one, h)
           + g.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
    proj = np.zeros((n * n, len(pairs)))
    for k, (p, q) in enumerate(pairs):
        value = 1.0 if p == q else np.sqrt(0.5)
        proj[p * n + q, k] = value
        proj[q * n + p, k] = value
    energy, vec = np.linalg.eigh(proj.T @ ham @ proj)
    return energy, (proj @ vec).T.reshape(-1, n, n)


def spheroidal_grid(R, n_xi=100, n_eta=64):
    """Quadrature for axially symmetric integrands, points in the xz plane."""
    u, wu = np.polynomial.legendre.leggauss(n_xi)
    eta, we = np.polynomial.legendre.leggauss(n_eta)
    scale = 3.0 / R
    xi = 1 + scale * (1 + u) / (1 - u)
    wx = wu * scale * 2 / (1 - u)**2
    X, E = np.meshgrid(xi, eta, indexing="ij")
    weight = 2 * np.pi * (R / 2)**3 * (X**2 - E**2) * np.outer(wx, we)
    x = R / 2 * np.sqrt((X**2 - 1) * (1 - E**2))
    z = R / 2 * X * E
    coords = np.stack([x.ravel(), np.zeros(x.size), z.ravel()], axis=1)
    return np.ascontiguousarray(coords), weight.ravel()


def set_grid(m, **size):
    m.coords, m.weights = spheroidal_grid(m.R, **size)
    m.phi = m.mol.eval_gto("GTOval_sph_deriv1", m.coords) @ m.orbitals


def make_model(R, nstates):
    """Full CI, natural active orbitals, active-space CI and grid."""
    # the atom symbols only carry basis functions; charges enter through h
    mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]],
                unit="Bohr", basis={"H": BASIS}, verbose=0)
    overlap = mol.intor("int1e_ovlp")
    h_ao = mol.intor("int1e_kin")
    for charge, z in ((Z_A, -R / 2), (Z_B, R / 2)):
        with mol.with_rinv_origin((0.0, 0.0, z)):
            h_ao = h_ao - charge * mol.intor("int1e_rinv")
    kind = np.array([1 if "px" in s else 2 if "py" in s else 0
                     for s in mol.ao_labels()])
    blocks, orb_kind = [], []
    for c in range(3):
        idx = np.where(kind == c)[0]
        val, vec = np.linalg.eigh(overlap[np.ix_(idx, idx)])
        keep = val > 1e-6
        block = np.zeros((len(kind), keep.sum()))
        block[idx] = vec[:, keep] / np.sqrt(val[keep])
        blocks.append(block)
        orb_kind += [c] * int(keep.sum())
    X = np.hstack(blocks)
    orb_kind = np.array(orb_kind)
    n = X.shape[1]
    h = X.T @ h_ao @ X
    g = ao2mo.kernel(mol, X, compact=False).reshape(n, n, n, n)
    pairs = [(p, q) for p in range(n) for q in range(p, n)
             if orb_kind[p] == orb_kind[q]]
    e_full, c_full = singlet_ci(h, g, pairs)
    average = sum(2 * c @ c for c in c_full[:nstates]) / nstates
    sigma = np.where(orb_kind == 0)[0]
    occ, nat = np.linalg.eigh(average[np.ix_(sigma, sigma)])
    nact = nstates + 1
    V = np.zeros((n, nact))
    V[sigma] = nat[:, ::-1][:, :nact]
    m = SimpleNamespace(R=R, mol=mol, vnn=Z_A * Z_B / R, nact=nact)
    m.occ = occ[::-1][:nact]
    m.orbitals = X @ V
    m.h = V.T @ h @ V
    m.g = np.einsum("pqrs,pi,qj,rk,sl->ijkl", g, V, V, V, V, optimize=True)
    m.g2 = m.g.reshape(nact**2, nact**2)
    e_act, c_act = singlet_ci(m.h, m.g, [(p, q) for p in range(nact)
                                        for q in range(p, nact)])
    m.e_full = e_full[:nstates] + m.vnn
    m.e_cas_all = e_act + m.vnn
    m.e_cas = m.e_cas_all[:nstates]
    m.C = c_act[:nstates].copy()
    set_grid(m)
    return m


def coulomb(m, a, b):
    return a.ravel() @ m.g2 @ b.ravel()


def objective(m, C):
    return 0.5 * sum(coulomb(m, 2 * c @ c, 2 * c @ c) for c in C)


def pair_coefficients(m, ci, cj):
    delta = ci @ ci - cj @ cj
    trans = ci @ cj + cj @ ci
    A = 0.5 * (coulomb(m, delta, delta) - coulomb(m, trans, trans))
    return A, coulomb(m, delta, trans)


def rotate_pair(C, i, j, theta):
    out = C.copy()
    out[i] = np.cos(theta) * C[i] + np.sin(theta) * C[j]
    out[j] = -np.sin(theta) * C[i] + np.cos(theta) * C[j]
    return out


def sweep_to_maximum(m, C, max_sweeps=500):
    """Pairwise maximisation; returns states, summed gains, sweep count."""
    gain = 0.0
    for sweep in range(1, max_sweeps + 1):
        largest = 0.0
        for i in range(len(C)):
            for j in range(i + 1, len(C)):
                A, B = pair_coefficients(m, C[i], C[j])
                theta = 0.25 * np.arctan2(B, A)
                C = rotate_pair(C, i, j, theta)
                gain += np.hypot(A, B) - A
                largest = max(largest, abs(theta))
        if largest < 1e-9:
            return C, gain, sweep
    raise RuntimeError("pairwise sweeps did not converge")


def mix(C, U):
    return np.einsum("KI,Kpq->Ipq", U, C)


def density(m, c):
    D = 2 * c @ c
    half = m.phi[0] @ D
    rho = np.einsum("gp,xgp->xg", half, m.phi)
    rho[1:] *= 2
    return rho


def ontop_energy(m, c):
    """Translated PBE energy from density and on-top pair density."""
    rho = density(m, c)
    pair = np.einsum("gp,pq,gq->g", m.phi[0], c, m.phi[0])**2
    ok = rho[0] > 1e-12
    rho, pair, w = rho[:, ok], pair[ok], m.weights[ok]
    zeta = np.sqrt(np.clip(1 - 4 * pair / rho[0]**2, 0, 1))
    up, down = rho * (1 + zeta) / 2, rho * (1 - zeta) / 2
    exc = libxc.eval_xc("PBE,PBE", (up, down), spin=1, deriv=0)[0]
    return float(np.sum(w * rho[0] * exc))


def pdft_energy(m, c):
    D = 2 * c @ c
    return (m.vnn + np.sum(m.h * D) + 0.5 * coulomb(m, D, D)
            + ontop_energy(m, c))


def hamiltonian_element(m, a, b):
    return (2 * np.trace(a @ m.h @ b)
            + np.einsum("pq,prqs,rs->", a, m.g, b)
            + m.vnn * np.sum(a * b))


def effective_hamiltonian(m, C):
    n = len(C)
    H = np.array([[hamiltonian_element(m, C[i], C[j]) for j in range(n)]
                  for i in range(n)])
    for i in range(n):
        H[i, i] = pdft_energy(m, C[i])
    return H


def electrons_near_b(m, c):
    near = m.coords[:, 2] > 0
    return float(np.sum((m.weights * density(m, c)[0])[near]))


def show(label, values, unit, digits=6):
    text = " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


# ---------------- two states at one distance ----------------
R_MAIN = 5.0
m = make_model(R_MAIN, 2)
A, B = pair_coefficients(m, m.C[0], m.C[1])
if B < 0:                       # free sign of a state, fixed for printing
    m.C[1] *= -1
    A, B = pair_coefficients(m, m.C[0], m.C[1])
theta_best = 0.25 * np.arctan2(B, A)

# active-space energies against an independent determinant CI
det_energies = np.asarray(fci.direct_spin1.kernel(
    m.h, m.g, m.nact, (1, 1), nroots=m.nact**2)[0]) + m.vnn
ci_error = max(np.min(abs(det_energies - e)) for e in m.e_cas_all)
assert ci_error < 1e-8
assert np.all(m.e_cas >= m.e_full - 1e-9)

# Fourier content of the objective from explicitly rotated wavefunctions
angles = np.arange(16) * np.pi / 16
samples = np.array([objective(m, rotate_pair(m.C, 0, 1, t)) for t in angles])
fourier = np.fft.rfft(samples) / 16
Q0 = fourier[0].real
leakage = np.max(abs(np.delete(fourier, [0, 2])))
assert leakage < 1e-11
assert abs(2 * fourier[2].real - A) < 1e-10
assert abs(-2 * fourier[2].imag - B) < 1e-10

# the maximum against a fine scan of the definition
fine = np.linspace(-np.pi / 4, np.pi / 4, 2001)
fine_q = [objective(m, rotate_pair(m.C, 0, 1, t)) for t in fine]
C_int = rotate_pair(m.C, 0, 1, theta_best)
Q_best = objective(m, C_int)
assert Q_best >= max(fine_q) - 1e-12
assert Q_best - max(fine_q) < 1e-5

# Coulomb energies by real-space quadrature at an arbitrary angle
test_angle = 0.3
potential = m.mol.intor("int1e_grids", grids=m.coords)
q_space, count_error = 0.0, 0.0
for c in rotate_pair(m.C, 0, 1, test_angle):
    D_ao = m.orbitals @ (2 * c @ c) @ m.orbitals.T
    rho0 = density(m, c)[0]
    v = np.einsum("gab,ab->g", potential, D_ao)
    q_space += 0.5 * np.sum(m.weights * rho0 * v)
    count_error = max(count_error, abs(np.sum(m.weights * rho0) - 2))
del potential
q_formula = Q0 + A * np.cos(4 * test_angle) + B * np.sin(4 * test_angle)
assert count_error < 1e-6
assert abs(q_space - q_formula) < 1e-6

# closed-shell determinant: translated functional becomes ordinary PBE
closed = np.zeros((m.nact, m.nact))
closed[0, 0] = 1.0
rho_closed = density(m, closed)
mask = rho_closed[0] > 1e-12
exc0 = libxc.eval_xc("PBE,PBE", rho_closed[:, mask], spin=0, deriv=0)[0]
pbe_closed = np.sum((m.weights * rho_closed[0])[mask] * exc0)
assert abs(pbe_closed - ontop_energy(m, closed)) < 1e-6

# effective Hamiltonian, coupling formula, independence of starting basis
H_eff = effective_hamiltonian(m, C_int)
coupling = 0.5 * np.sin(2 * theta_best) * (m.e_cas[1] - m.e_cas[0])
assert abs(H_eff[0, 1] - coupling) < 1e-9
E_cms = np.linalg.eigvalsh(H_eff)
scrambled, _, _ = sweep_to_maximum(m, rotate_pair(m.C, 0, 1, 0.4))
E_scrambled = np.linalg.eigvalsh(effective_hamiltonian(m, scrambled))
assert np.max(abs(E_scrambled - E_cms)) < 1e-7
E_pdft = np.array([pdft_energy(m, c) for c in m.C])
pop_adiabatic = [electrons_near_b(m, c) for c in m.C]
pop_intermediate = [electrons_near_b(m, c) for c in C_int]
assert abs(np.diff(pop_intermediate)[0]) > abs(np.diff(pop_adiabatic)[0])

ot_standard = np.array([ontop_energy(m, c) for c in C_int])
set_grid(m, n_xi=150, n_eta=100)
ot_large = np.array([ontop_energy(m, c) for c in C_int])
grid_error = np.max(abs(ot_large - ot_standard))
assert grid_error < 1e-4

show("Charges Z_A, Z_B", [Z_A, Z_B], "e", 1)
show("Distance R, main example", R_MAIN, "bohr", 1)
show("s exponents", S_EXPONENTS, "bohr^-2", 2)
show("p exponents", P_EXPONENTS, "bohr^-2", 2)
show("Two-state active natural occupations", m.occ, "electrons", 5)
show("Full-CI energies", m.e_full, "hartree")
show("Active-space CI energies", m.e_cas, "hartree")
show("Sinusoid mean Q0", Q0, "hartree")
show("Sinusoid coefficients A, B", [A, B], "hartree")
print(f"Largest other Fourier coefficient: {leakage:.1e} hartree")
show("Optimal angle", np.degrees(theta_best), "degree", 3)
show("Q at zero angle, at maximum", [objective(m, m.C), Q_best], "hartree")
show("Q at 0.3 rad: quadrature, formula", [q_space, q_formula], "hartree")
show("Electrons near B, CI states", pop_adiabatic, "electrons", 3)
show("Electrons near B, intermediate states", pop_intermediate,
     "electrons", 3)
show("On-top energies, intermediate states", ot_standard, "hartree")
show("MC-PDFT energies of CI states", E_pdft, "hartree")
show("Effective Hamiltonian H11, H22, H12",
     [H_eff[0, 0], H_eff[1, 1], H_eff[0, 1]], "hartree")
show("CMS-PDFT energies", E_cms, "hartree")
show("CMS-PDFT gap", E_cms[1] - E_cms[0], "hartree")
show("CMS-PDFT gap converted", (E_cms[1] - E_cms[0]) * HARTREE_EV, "eV", 3)
print(f"On-top energy change on larger grid: {grid_error:.1e} hartree")

# ---------------- scan of the distance ----------------
print("Scan: R/bohr, gaps/hartree (full CI, CAS CI, MC-PDFT, CMS), "
      "|angle|/degree")
for R in (3.0, 4.0, 5.0, 6.0, 7.0, 8.0, 10.0):
    s = make_model(R, 2)
    a, b = pair_coefficients(s, s.C[0], s.C[1])
    angle = 0.25 * np.arctan2(b, a)
    states = rotate_pair(s.C, 0, 1, angle)
    cms = np.linalg.eigvalsh(effective_hamiltonian(s, states))
    single = [pdft_energy(s, c) for c in s.C]
    print(f"  {R:4.1f} {s.e_full[1]-s.e_full[0]:9.5f} "
          f"{s.e_cas[1]-s.e_cas[0]:9.5f} {single[1]-single[0]:9.5f} "
          f"{cms[1]-cms[0]:9.5f} {abs(np.degrees(angle)):7.2f}")

# ---------------- three states: sweeps of pair rotations ----------------
t = make_model(R_MAIN, 3)
rng = np.random.default_rng(7)
starts = [np.eye(3)] + [np.linalg.qr(rng.normal(size=(3, 3)))[0]
                        for _ in range(11)]
runs = []
for U in starts:
    begin = mix(t.C, U)
    end, gain, sweeps = sweep_to_maximum(t, begin)
    q_end = objective(t, end)
    assert abs(q_end - objective(t, begin) - gain) < 1e-9
    runs.append((q_end, sweeps, end))
q_runs = np.array([r[0] for r in runs])
C3 = runs[int(np.argmax(q_runs))][2]
Q3 = q_runs.max()


def rotated_objective(x, C):
    K = np.array([[0, x[0], x[1]], [-x[0], 0, x[2]], [-x[1], -x[2], 0]])
    return objective(t, mix(C, expm(K)))


general = max(-minimize(lambda x, C=mix(t.C, U): -rotated_objective(x, C),
                        np.zeros(3), method="BFGS").fun for U in starts)
assert abs(general - Q3) < 1e-6

step = 1e-3
unit = np.eye(3) * step
gradient = np.array([(rotated_objective(d, C3) - rotated_objective(-d, C3))
                     / (2 * step) for d in unit])
hessian = np.array([[(rotated_objective(p + q, C3)
                      - rotated_objective(p - q, C3)
                      - rotated_objective(q - p, C3)
                      + rotated_objective(-p - q, C3)) / (4 * step**2)
                     for q in unit] for p in unit])
curvatures = np.linalg.eigvalsh(hessian)
# central differences leave an error of order step squared
assert np.max(abs(gradient)) < 1e-5
assert curvatures[-1] < 0

H3 = effective_hamiltonian(t, C3)
show("Three states: full-CI energies", t.e_full, "hartree")
show("Three states: active-space CI energies", t.e_cas, "hartree")
show("Three states: MC-PDFT energies of CI states",
     [pdft_energy(t, c) for c in t.C], "hartree")
show("Three states: Q from CI states, Q maximum",
     [objective(t, t.C), Q3], "hartree")
show("Three states: Q reached from CI states", q_runs[0], "hartree")
print(f"Three states: sweeps from CI states: {runs[0][1]}")
print(f"Three states: starts reaching the maximum: "
      f"{int(np.sum(q_runs > Q3 - 1e-7))} of {len(starts)}")
show("Three states: Q from general optimiser", general, "hartree")
show("Three states: Hessian eigenvalues", curvatures, "hartree/rad^2", 4)
show("Three states: electrons near B, intermediate",
     [electrons_near_b(t, c) for c in C3], "electrons", 3)
show("Three states: H11, H22, H33", np.diag(H3), "hartree")
show("Three states: H12, H13, H23", [H3[0, 1], H3[0, 2], H3[1, 2]], "hartree")
show("Three states: CMS-PDFT energies", np.linalg.eigvalsh(H3), "hartree")
print("success")
```

Printed output:

```
Charges Z_A, Z_B: 1.0 1.6 e
Distance R, main example: 5.0 bohr
s exponents: 0.05 0.15 0.45 1.35 4.05 12.15 36.45 bohr^-2
p exponents: 0.10 0.30 0.90 bohr^-2
Two-state active natural occupations: 1.46804 0.49999 0.02535 electrons
Full-CI energies: -1.807686 -1.758106 hartree
Active-space CI energies: -1.797980 -1.747322 hartree
Sinusoid mean Q0: 2.455192 hartree
Sinusoid coefficients A, B: -0.093645 0.037644 hartree
Largest other Fourier coefficient: 1.8e-16 hartree
Optimal angle: 39.525 degree
Q at zero angle, at maximum: 2.361547 2.556120 hartree
Q at 0.3 rad: quadrature, formula: 2.456345 2.456345 hartree
Electrons near B, CI states: 1.401 1.590 electrons
Electrons near B, intermediate states: 1.010 1.981 electrons
On-top energies, intermediate states: -0.811454 -0.820545 hartree
MC-PDFT energies of CI states: -1.843641 -1.815520 hartree
Effective Hamiltonian H11, H22, H12: -1.771992 -1.788398 0.024868 hartree
CMS-PDFT energies: -1.806381 -1.754009 hartree
CMS-PDFT gap: 0.052372 hartree
CMS-PDFT gap converted: 1.425 eV
On-top energy change on larger grid: 1.9e-07 hartree
Scan: R/bohr, gaps/hartree (full CI, CAS CI, MC-PDFT, CMS), |angle|/degree
   3.0   0.25004   0.24719   0.21400   0.25257   41.17
   4.0   0.11349   0.11132   0.08652   0.11701   42.32
   5.0   0.04958   0.05066   0.02812   0.05237   39.53
   6.0   0.02150   0.03239   0.00685   0.02203   21.35
   7.0   0.01656   0.03520   0.00948   0.01282    7.83
   8.0   0.02163   0.04154   0.01623   0.01664    2.79
  10.0   0.03153   0.05161   0.02645   0.02646    0.39
Three states: full-CI energies: -1.807686 -1.758106 -1.350883 hartree
Three states: active-space CI energies: -1.797987 -1.747418 -1.349217 hartree
Three states: MC-PDFT energies of CI states: -1.843481 -1.815822 -1.370992 hartree
Three states: Q from CI states, Q maximum: 3.185170 3.426443 hartree
Three states: Q reached from CI states: 3.426443 hartree
Three states: sweeps from CI states: 4
Three states: starts reaching the maximum: 12 of 12
Three states: Q from general optimiser: 3.426443 hartree
Three states: Hessian eigenvalues: -1.8360 -0.8177 -0.8040 hartree/rad^2
Three states: electrons near B, intermediate: 1.015 1.973 1.305 electrons
Three states: H11, H22, H33: -1.735639 -1.771200 -1.409688 hartree
Three states: H12, H13, H23: -0.001014 0.118859 -0.085945 hartree
Three states: CMS-PDFT energies: -1.806896 -1.754899 -1.354732 hartree
success
```
